# Threshold thickness for an undoped hole gas in GaN on AlN, part 1

(Sections cited here and not found follow in the second part.)

## First half: the threshold theorem

### What dimensions and symmetry allow

An undoped GaN layer of thickness $t$ lies on thick metal-polar AlN. Treat the holes first as classical particles with no kinetic energy. Three quantities could then fix the thickness at which they appear: the energy $\varphi_v$ from the valence edge up to the Fermi level at the GaN surface, the force $eF$ that the interface charge exerts on a hole in GaN, and the valence offset $\Delta E_V$ between the two materials. The single length scale they offer is an energy divided by $eF$, so

$$t_0=\frac{\varphi_v}{eF}\,f\!\left(\frac{\Delta E_V}{\varphi_v}\right).$$

Dimensions alone do not fix the function $f$. An invariance does. Let the AlN be thick and free of charge and field, and shift its valence edge rigidly while the interface charge stays the same. No charge and no potential in the GaN changes, so $f$ cannot depend on its argument. It is a constant, and the linear potential found below makes it 1. The offset is therefore absent from the classical threshold.

Quantum mechanics adds the constant $\hbar^2/m_G$, where $m_G$ is the hole mass in GaN along the growth axis. With the force it forms a length and an energy,

$$\ell=\left(\frac{\hbar^2}{2m_G\,eF}\right)^{1/3},\qquad eF\ell .$$

A hole held at the interface has a confinement energy $E_1=\varepsilon_1\,eF\ell$. The pure number $\varepsilon_1$ may depend on $\Delta E_V/(eF\ell)$ and on the mass ratio, because the AlN is the wall against which the hole is held. If the surface lies many lengths $\ell$ away, it does not affect $E_1$. In the linear potential found below, the hole level then reaches the Fermi level when the energy drop $eFt$ across the layer equals $\varphi_v+E_1$, which gives

$$t_{\rm th}=\frac{\varphi_v}{eF}+\varepsilon_1\ell .$$

What remains is to find $F$ and $\varepsilon_1$, and to prove that holes are absent below this thickness and present above it.

### Setting and assumptions

The coordinate $x$ runs upward along the growth direction. AlN fills $x<0$, GaN fills $0<x<t$, and the free surface is at $x=t$. The hole potential energy measured from the Fermi level is

$$U(x)=E_F-E_V(x).$$

A hole state of energy $E$ on this scale is an electron state at $E_F-E$. At zero temperature it holds a hole if $E<0$, for then the electron state lies above the Fermi level and is empty.

1. **Interface charge.** The fixed charge per area at $x=0$ is $-\sigma$ with $\sigma>0$. It is the step in polarization, including the piezoelectric part of GaN strained to the AlN lattice. For polarization $P(x)$ along $x$ the bound charge density is $-dP/dx$, which integrates across the interface to $P_{\rm AlN}-P_{\rm GaN}$. For metal-polar growth this is negative.
2. **Surface pinning.** Surface states hold the Fermi level at an energy $\varphi_n$ below the GaN conduction edge, whatever charge they must carry. With gap $E_g$ this means $U(t)=\varphi_v=E_g-\varphi_n$.
3. **Offset.** The GaN valence edge lies $\Delta E_V>0$ above that of AlN. A hole therefore gains potential energy $\Delta E_V$ on entering AlN.
4. **Undoped layers.** The GaN contains no fixed charge. The AlN is so thick and so free of charge that its field may be set to zero. The second half removes this restriction.
5. **Holes.** They are described by one parabolic band with axial masses $m_G$ and $m_A$ in the two materials, and they interact through their mean electrostatic field.
6. **Equilibrium.** One Fermi level holds from the surface to the interface, and the temperature is zero.

### Lemma 1: field and band edge without holes

*If there are no holes, then in the GaN*

$$U(x)=\varphi_v-eF(t-x),\qquad F=\frac{\sigma}{\varepsilon_G},$$

*where $\varepsilon_G$ is the absolute permittivity of GaN. The net surface charge is $+\sigma$ per area.*

**Proof.** Let $V$ be the electrostatic potential. A hole has charge $+e$, so within one material $U=eV+\text{constant}$. Poisson's equation is

$$\frac{d}{dx}\left(\varepsilon\frac{dV}{dx}\right)=-\rho .$$

Integrating across the interface, where $\rho$ contains the sheet $-\sigma$, gives

$$\varepsilon_G V'(0^+)-\varepsilon_A V'(0^-)=\sigma ,$$

with $\varepsilon_A$ the permittivity of AlN. By assumption 4, $V'(0^-)=0$, so $V'(0^+)=\sigma/\varepsilon_G=F$. The GaN has no charge, hence $V'=F$ throughout it. Integration downward from the surface value $U(t)=\varphi_v$ gives the stated line.

The electric field is $-V'=-F$ and points from the surface to the interface. Above the surface the field is zero. Gauss's law across the surface then gives a net charge $0-\varepsilon_G(-F)=\varepsilon_GF=\sigma$. This includes the bound charge of the GaN surface. $\square$

The hole energy falls toward the interface, where its value is

$$U(0^+)=\varphi_v-eFt .$$

Each added nanometre of GaN lowers this by the same amount. The path from the pinned surface to the GaN side of the interface stays inside GaN, so $\Delta E_V$ has not appeared.

### Lemma 2: the lowest hole level

*Measure energy from $U(0^+)$ and let $t\gg\ell$. Put $\delta=\Delta E_V/(eF\ell)$. A bound hole state exists if and only if $\delta>1.019$. Its energy is $E_1=\varepsilon_1eF\ell$, where $\varepsilon_1$ is the one root between 1.019 and 2.338 of*

$$\frac{{\rm Ai}'(-\varepsilon_1)}{{\rm Ai}(-\varepsilon_1)}=\sqrt{\frac{m_G}{m_A}}\,\sqrt{\delta-\varepsilon_1}.$$

*At fixed $F$, $E_1$ grows with $\Delta E_V$.*

**Proof.** In GaN the wave function obeys

$$-\frac{\hbar^2}{2m_G}\psi''+eFx\,\psi=E_1\psi .$$

Substitute $x=\ell(z+\varepsilon_1)$. By the definition of $\ell$, $\hbar^2/(2m_G\ell^2)=eF\ell$. Division by $eF\ell$ gives

$$-\frac{d^2\psi}{dz^2}+(z+\varepsilon_1)\psi=\varepsilon_1\psi
\quad\Longrightarrow\quad \frac{d^2\psi}{dz^2}=z\psi .$$

The solution that decays toward the surface is ${\rm Ai}(x/\ell-\varepsilon_1)$. The surface itself may be ignored when it lies many lengths $\ell$ away.

In AlN the potential is the constant $\Delta E_V$. A bound state decays there as $e^{\kappa x}$, with

$$\kappa^2=\frac{2m_A(\Delta E_V-E_1)}{\hbar^2}.$$

At the interface $\psi$ and $\psi'/m$ are continuous, the second because the probability current must be. Dividing one condition by the other gives

$$\frac{1}{m_G\ell}\,\frac{{\rm Ai}'(-\varepsilon_1)}{{\rm Ai}(-\varepsilon_1)}=\frac{\kappa}{m_A}.$$

To express $\kappa\ell$ through pure numbers, use $\hbar^2/(2m_G)=eF\ell^3$, which means $2m_A/\hbar^2=(m_A/m_G)/(eF\ell^3)$. Then

$$\kappa^2\ell^2=\frac{m_A}{m_G}\,(\delta-\varepsilon_1),\qquad
\frac{m_G}{m_A}\kappa\ell=\sqrt{\frac{m_G}{m_A}}\sqrt{\delta-\varepsilon_1},$$

which is the stated equation.

Call its left side $g(s)$ with $s=\varepsilon_1$. Since ${\rm Ai}''(z)=z\,{\rm Ai}(z)$, differentiation at $z=-s$ gives

$$\frac{dg}{ds}=-\left[\frac{{\rm Ai}''}{{\rm Ai}}-\left(\frac{{\rm Ai}'}{{\rm Ai}}\right)^2\right]=s+g^2>0\qquad(s>0).$$

So $g$ rises. It is negative at $s=0$, passes zero at $s=1.019$, where ${\rm Ai}'$ vanishes, and tends to infinity at $s=2.338$, where ${\rm Ai}$ vanishes. The lowest state has no node, so its $s$ lies below 2.338. Its energy is positive because its kinetic and potential energies are both positive.

The right side is non-negative and falls with $s$ until it reaches zero at $s=\delta$. A rising and a falling curve meet at most once. They meet at some $s<\delta$ precisely when $g$ has become positive before $s$ reaches $\delta$, that is, when $\delta>1.019$. Raising $\delta$ lifts the right side and moves the crossing to larger $s$. $\square$

The two ends of the interval have a direct meaning. At $\varepsilon_1=2.338$ the AlN is an impenetrable wall. At $\varepsilon_1=1.019$ the level coincides with the AlN valence edge and the hole is about to escape. The offset must therefore exceed

$$\Delta E_V^{\min}=1.019\,eF\ell\;\propto\;F^{2/3}$$

for flat AlN to hold a hole. A strong field presses the hole against the AlN and so calls for a higher wall.

### Theorem

*Under assumptions 1 to 6, with $\Delta E_V>\Delta E_V^{\min}$ and $t\gg\ell$, there is no hole gas for $t<t_{\rm th}$ and there is one for $t>t_{\rm th}$, where*

$$\boxed{\,t_{\rm th}=\frac{\varphi_v+E_1}{eF}=\frac{\varepsilon_G(E_g-\varphi_n+E_1)}{e\sigma}\,}$$

**Proof.** By the two lemmas, the lowest hole level in the structure without holes lies, relative to the Fermi level, at

$$E(0)=U(0^+)+E_1=\varphi_v+E_1-eFt=eF\,(t_{\rm th}-t).$$

*Above threshold.* If $t>t_{\rm th}$, then $E(0)<0$. A structure without holes would have an electron level above the Fermi level that is nevertheless full. That is not equilibrium, so holes must be present.

*Below threshold.* Here $E(0)>0$, but it must be excluded that holes, once present, lower their own level and thus sustain themselves. Let there be $p$ holes per area with any normalized profile $n(x)$, and let

$$C(x)=\int_{-\infty}^{x}n(x')\,dx'$$

be the fraction of them below $x$. The deep AlN has no field, so by Gauss's law the holes add the electric field $e\,p\,C/\varepsilon$ at $x$. The added potential has slope $-e\,p\,C/\varepsilon$ and vanishes at the pinned surface. The hole energy thus changes by

$$\delta U(x)=e^2p\int_x^t\frac{C(s)}{\varepsilon(s)}\,ds\;\ge 0 .$$

A potential that is nowhere lowered cannot have a lower ground state. All hole levels stay above $E(0)>0$, and none is occupied. The assumption $p>0$ contradicts itself. $\square$

At threshold the hole density is zero. The field is then uniform, and the Airy level needs no correction for the charge of the holes.

### Remark: where the offset belongs

The result can be written

$$t_{\rm th}=t_0+\varepsilon_1\ell,\qquad t_0=\frac{\varphi_v}{eF}.$$

The second term is the distance from the interface to the classical turning point of the lowest hole. The offset acts through $\varepsilon_1$ alone as long as the AlN is field-free, and a larger offset makes the threshold thicker.

The situation differs for an electron gas that lies beneath a barrier layer of thickness $d$. Let the Fermi level be pinned $\varphi_B$ below the conduction edge of the barrier surface, and let the channel edge lie $\Delta E_C$ below the barrier edge. With a field $F_B$ in the barrier, the path from the surface to the gas crosses the heterojunction. The channel edge lies at $\varphi_B-eF_Bd-\Delta E_C$ above the Fermi level, and adding the confinement energy $E_e$ gives

$$eF_B\,d_{\rm th}=\varphi_B-\Delta E_C+E_e .$$

There the offset is subtracted. In the present structure the gas lies in the same material as the pinned surface, and the subtraction would be wrong.

## Second half: numbers, hole density and limits

### Symbols and results carried over

GaN occupies $0<x<t$ on AlN, with fixed charge $-\sigma$ at $x=0$. The Fermi level lies $\varphi_v=E_g-\varphi_n$ above the valence edge at the surface $x=t$. Hole energies are measured upward from the Fermi level. The permittivities are $\varepsilon_G$ and $\varepsilon_A$, and $\Delta E_V$ is the valence offset. For thick AlN without charge,

$$F=\frac{\sigma}{\varepsilon_G},\quad \ell=\left(\frac{\hbar^2}{2m_GeF}\right)^{1/3},\quad E_1=\varepsilon_1eF\ell,\quad t_{\rm th}=\frac{\varphi_v+E_1}{eF}.$$

Without holes, the lowest hole level lies at $eF(t_{\rm th}-t)$. A density $p$, of which a fraction $C(x)$ lies below $x$, raises the hole energy by $e^2p\int_x^tC/\varepsilon\,ds$.

### Worked example

The parameters are rough typical values for strained GaN on AlN: $\sigma=8.0$ µC/cm², $E_g=3.5$ eV, $\varphi_n=0.8$ eV, $\Delta E_V=0.7$ eV, relative permittivities 10 and 9, and axial masses $m_G=2$ and $m_A=3$ free-electron masses. The surface energy is $\varphi_v=3.5-0.8=2.7$ eV. The field is

$$F=\frac{0.080\ \text{C/m}^2}{10\times8.854\times10^{-12}\ \text{F/m}}=9.04\ \text{MV/cm},$$

so a hole changes its energy by 0.904 eV per nanometre. The classical threshold is $t_0=2.7/0.904=2.99$ nm.

With $\hbar^2/2m_0=0.0381$ eV nm², where $m_0$ is the free-electron mass,

$$\ell=\left(\frac{0.0381}{2\times0.904}\right)^{1/3}\text{nm}=0.276\ \text{nm},\qquad eF\ell=0.250\ \text{eV}.$$

The smallest binding offset is 0.254 eV, well below the assumed 0.7 eV. The matching equation has the root $\varepsilon_1=1.606$, which gives $E_1=0.401$ eV. Direct diagonalization of the hole Hamiltonian on a grid gives the same value to within 0.001 eV. An impenetrable wall would give 0.584 eV. The threshold is

$$t_{\rm th}=\frac{2.70+0.40}{0.904}\ \text{nm}=3.43\ \text{nm},$$

or about 13 monolayers of 0.26 nm.

The surface lies at $t_{\rm th}/\ell-\varepsilon_1\approx10.8$ on the Airy scale. The hole density there is suppressed by roughly $\exp(-\tfrac43\,10.8^{3/2})\approx e^{-47}$, so neglecting the surface in Lemma 2 is harmless.

Subtracting the offset from the surface barrier would give $(2.7-0.7)/0.904=2.21$ nm. At that thickness the hole level is still $0.904\times(3.43-2.21)\approx1.1$ eV above zero on the hole energy scale, so it contains no holes. With all else fixed, offsets of 0.5 and 0.9 eV give thresholds of 3.39 and 3.46 nm. The change is small and has the opposite sign to that of a subtraction.

For field-free AlN and holes interacting through their mean field, this part has proved that a hole gas is absent below $t_{\rm th}$ and present above it, and has found $t_{\rm th}=3.43$ nm for the example. What remains is the hole density above threshold, the effect of charge in or behind the AlN, and the roles of temperature, equilibrium and the model's limits.
